**Band bending of a depleted polysilicon gate: formula and corrections**

The program tests $\psi=(\varepsilon_{ox}F_{ox})^2/(2q\varepsilon_{Si}N)$, where $\psi$ is the gate band bending, $F_{ox}$ the oxide field, $N$ the active donor density, $q$ the elementary charge, and $\varepsilon_{ox}$ and $\varepsilon_{Si}$ the permittivities. For $5\times10^{19}\ \mathrm{cm^{-3}}$ and 5 MV/cm it prints 0.1796 V and a depletion width of 2.155 nm. It asserts that direct integration of Poisson's equation with constant donor charge reproduces both values. It also asserts that finite-difference solutions with Boltzmann and Fermi-Dirac electrons agree with the corresponding first integrals, which give 0.2054 V and 0.2135 V at 300 K. The slope of the bending with respect to the silicon field at the interface is asserted to match the depletion width within 0.5% for Fermi-Dirac electrons. For the Schrödinger-Poisson estimate, the assertions cover the bulk band edge and the change of the bending when the grid spacing is doubled. That estimate gives 0.203 V at 5 MV/cm and −0.092 V at zero field, so the field-induced change is 0.295 V. The closed form of the WKB tunnelling exponent is asserted against numerical quadrature, while the tunnel current and hole density are rough estimates from stated inputs.

## Check in Python

```python
# Result under test: depletion-approximation band bending of an n-type
# polysilicon gate, psi = (eps_ox F_ox)^2 / (2 q eps_si N), about 0.18 V
# for N = 5e19 cm^-3 and an SiO2 field F_ox = 5 MV/cm.
# Symbols: z = depth into the gate from the oxide (nm); U = conduction-band
# edge minus Fermi level (eV); W = depletion width (nm); F_s = silicon field
# at the interface (V/nm); psi = U(0) - U(bulk).  1 V/nm = 10 MV/cm.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import expit, gamma

K_OX, K_SI = 3.9, 11.7
DONORS = 0.05                 # nm^-3, equal to 5e19 cm^-3
F_OX = 0.5                    # V/nm, equal to 5 MV/cm
T_OX = 3.0                    # nm
TEMP = 300.0                  # K
M_LONG, M_TRANS = 0.916, 0.19  # silicon valley masses / electron mass
KB = sc.k / sc.e              # eV/K
KT = KB * TEMP
COUPLING = sc.e / (K_SI * sc.epsilon_0) * 1e9            # q/eps_si, V nm
KINETIC = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18        # eV nm^2


def depletion_bending(field_ox, donors):
    charge = K_OX * sc.epsilon_0 * field_ox * 1e9        # C/m^2
    return charge**2 / (2 * sc.e * K_SI * sc.epsilon_0 * donors * 1e27)


def fermi_integral(order, eta):
    t = np.linspace(0.0, 8.0, 401)
    eta = np.asarray(eta, dtype=float)
    y = 2 * t**(2 * order + 1) * expit(eta[..., None] - t**2)
    total = y.sum(axis=-1) - 0.5 * (y[..., 0] + y[..., -1])
    return total * (t[1] - t[0]) / gamma(order + 1)


def band_density(kt):
    """Effective conduction-band density of states, six valleys, nm^-3."""
    mass = (M_LONG * M_TRANS**2)**(1 / 3)
    return 12 * (mass * kt / (4 * np.pi * KINETIC))**1.5


def bulk_eta(kt):
    return brentq(lambda x: float(fermi_integral(0.5, x))
                  - DONORS / band_density(kt), -10, 15)


def fermi_bending(field_si, kt):
    """Band bending from the first integral with Fermi-Dirac electrons."""
    eta = bulk_eta(kt)
    base = field_si**2 / (2 * COUPLING * DONORS)
    scale = kt * band_density(kt) / DONORS

    def mismatch(psi):
        drop = fermi_integral(1.5, eta) - fermi_integral(1.5, eta - psi / kt)
        return psi - base - scale * float(drop)
    return brentq(mismatch, base, base + 0.3)


def solve_layer(field_si, density, h, length, level):
    """Nonlinear Poisson equation; field_si at z=0, zero field at z=length."""
    z = np.arange(int(round(length / h)) + 1) * h
    cell = np.full(z.size, h)
    cell[[0, -1]] = h / 2
    edge = field_si / (COUPLING * DONORS)
    u = level + 0.5 * COUPLING * DONORS * np.clip(edge - z, 0, None)**2
    for _ in range(300):
        n, response = density(u, h)          # response = -dn/dU
        slope = np.diff(u) / h
        residual = -COUPLING * cell * (DONORS - n)
        residual[:-1] += slope
        residual[1:] -= slope
        residual[0] += field_si
        bands = np.full((3, z.size), 1 / h)
        bands[1] = -2 / h
        bands[1, [0, -1]] = -1 / h
        bands[1] -= COUPLING * cell * response
        step = np.clip(solve_banded((1, 1), bands, -residual), -0.02, 0.02)
        u = u + step
        if np.max(np.abs(step)) < 1e-7:
            return z, u, n
    raise AssertionError("Poisson iteration did not converge")


def boltzmann_density(kt):
    def density(u, h):
        n = DONORS * np.exp(-u / kt)
        return n, n / kt
    return density


def fermi_density(u, h):
    nc = band_density(KT)
    return (nc * fermi_integral(0.5, -u / KT),
            nc / KT * fermi_integral(-0.5, -u / KT))


def quantum_density(u, h):
    """Subband density between hard walls, (100) silicon valleys."""
    n, response = np.zeros(u.size), np.zeros(u.size)
    valleys = ((M_LONG, M_TRANS, 2),
               (M_TRANS, np.sqrt(M_LONG * M_TRANS), 4))
    for m_z, m_plane, count in valleys:
        hop = KINETIC / (m_z * h**2)
        energy, vec = eigh_tridiagonal(2 * hop + u[1:-1],
                                       np.full(u.size - 3, -hop),
                                       select='v', select_range=(-2.0, 0.75))
        states = count * m_plane / (2 * np.pi * KINETIC)
        prob = vec**2 / h
        n[1:-1] += prob @ (states * KT * np.logaddexp(0, -energy / KT))
        response[1:-1] += prob @ (states * expit(-energy / KT))
    return n, response


# Depletion approximation, checked by integrating Poisson's equation
charge = K_OX * sc.epsilon_0 * F_OX * 1e9                # C/m^2
f_si = K_OX / K_SI * F_OX
width = charge / (sc.e * DONORS * 1e27) * 1e9            # nm
psi_dep = depletion_bending(F_OX, DONORS)


def field_gone(z, y):
    return y[1]


field_gone.terminal = True
path = solve_ivp(lambda z, y: [y[1], COUPLING * DONORS], (0, 20),
                 [0.0, -f_si], events=field_gone, rtol=1e-10, atol=1e-12)
assert abs(path.t_events[0][0] - width) < 1e-6
assert abs(-path.y_events[0][0][0] - psi_dep) < 1e-6
assert abs(psi_dep - 0.18) < 0.005

# Boltzmann tail: full Poisson solution against the first integral
boltz = {}
for kt in (KT, KT / 10):
    _, u, _ = solve_layer(f_si, boltzmann_density(kt), 0.02, 12.0, 0.0)
    boltz[kt] = brentq(lambda p: p - psi_dep - kt * (1 - np.exp(-p / kt)),
                       psi_dep, psi_dep + 2 * kt)
    assert abs(u[0] - u[-1] - boltz[kt]) < 3e-4
assert abs(boltz[KT / 10] - psi_dep) < 0.2 * abs(boltz[KT] - psi_dep)

# Fermi-Dirac tail and differential thickness d(psi)/d(F_s)
eta_b = bulk_eta(KT)
psi_fd = fermi_bending(f_si, KT)
z_fd, u_fd, n_fd = solve_layer(f_si, fermi_density, 0.02, 12.0, -eta_b * KT)
assert abs(u_fd[0] - u_fd[-1] - psi_fd) < 3e-4
ends = []
for factor in (0.98, 1.02):
    _, u, _ = solve_layer(factor * f_si, fermi_density, 0.02, 12.0,
                          -eta_b * KT)
    ends.append(u[0] - u[-1])
thick_fd = (ends[1] - ends[0]) / (0.04 * f_si)
assert abs(thick_fd / width - 1) < 0.005
psi_hot = fermi_bending(f_si, KB * 398.0)


# Quantum confinement; the far wall has zero field
def quantum_bending(field_si, h):
    z, u, _ = solve_layer(field_si, quantum_density, h, 24.0, -eta_b * KT)
    middle = u[int(round(13.0 / h))]
    return u[0] - middle, u[-1] - middle, middle


psi_q, psi_q_zero, u_middle = quantum_bending(f_si, 0.05)
assert abs(u_middle + eta_b * KT) < 2e-3
assert abs(quantum_bending(f_si, 0.1)[0] - psi_q) < 3e-3
thick_q = (quantum_bending(1.02 * f_si, 0.05)[0]
           - quantum_bending(0.98 * f_si, 0.05)[0]) / (0.04 * f_si)

# Capacitances per area, in uF/cm^2
c_ox = K_OX * sc.epsilon_0 / (T_OX * 1e-9) * 100
c_poly = K_SI * sc.epsilon_0 / (width * 1e-9) * 100
c_series = 1 / (1 / c_ox + 1 / c_poly)
dq = 1e-4 * F_OX
slope_q = (depletion_bending(F_OX + dq, DONORS)
           - depletion_bending(F_OX - dq, DONORS)) / (2 * dq)
c_from_slope = K_OX * sc.epsilon_0 * 1e9 / slope_q * 100
assert abs(c_from_slope / c_poly - 1) < 1e-6

# Tunnelling through the trapezoidal oxide barrier, order of magnitude
BARRIER, M_OX, ATTEMPTS, SPEED = 3.1, 0.42, 1e14, 1e7   # eV, -, 1/s, cm/s
wkb = 2 * quad(lambda x: np.sqrt(M_OX * (BARRIER - F_OX * x) / KINETIC),
               0, T_OX)[0]
wkb_formula = (4 / (3 * F_OX) * np.sqrt(M_OX / KINETIC)
               * (BARRIER**1.5 - (BARRIER - F_OX * T_OX)**1.5))
assert abs(wkb - wkb_formula) < 1e-6
current = charge * 1e-4 * ATTEMPTS * np.exp(-wkb)        # A/cm^2
injected = current / (sc.e * SPEED)                      # cm^-3

# Holes at the gate surface, with rough gap and valence-band density
GAP, N_VALENCE = 1.12, 2e19                              # eV, cm^-3
holes = N_VALENCE * np.exp(-(GAP + eta_b * KT - psi_fd) / KT)

PATCH, F_BREAK, ACTIVE_LOW = 10.0, 1.0, 0.03             # nm, V/nm, nm^-3
patch_count = DONORS * width * PATCH**2

print(f"Active donor density: {DONORS * 1e21:.1e} cm^-3")
print(f"Oxide field: {F_OX * 10:.2f} MV/cm")
print(f"Relative permittivities SiO2, Si: {K_OX}, {K_SI}")
print(f"Oxide thickness: {T_OX:.1f} nm; temperature: {TEMP:.0f} K")
print(f"Gate charge per area: {charge * 100:.3f} uC/cm2")
print(f"Silicon field at interface: {f_si * 10:.3f} MV/cm")
print(f"Depletion width W: {width:.3f} nm")
print(f"Band bending, depletion approximation: {psi_dep:.4f} V")
print(f"Same, converted: {psi_dep * 1000:.1f} mV")
print(f"Oxide voltage: {F_OX * T_OX:.2f} V")
print(f"Oxide capacitance: {c_ox:.3f} uF/cm2")
print(f"Gate depletion capacitance: {c_poly:.3f} uF/cm2")
print(f"Series capacitance: {c_series:.3f} uF/cm2")
print(f"Capacitance loss: {100 * (1 - c_series / c_ox):.1f} %")
print(f"Added equivalent oxide: {width * K_OX / K_SI:.3f} nm")
print(f"Thermal voltage kT/q: {KT:.5f} V")
print(f"Bending with Boltzmann tail: {boltz[KT]:.4f} V")
print(f"Boltzmann bending at kT/10: {boltz[KT / 10]:.4f} V")
print(f"Band density of states Nc: {band_density(KT) * 1e21:.3e} cm^-3")
print(f"Bulk Fermi level above band edge: {eta_b * KT:.4f} eV")
print(f"Bulk eta_b = (E_F - E_c)/kT: {eta_b:.3f}")
print(f"Bending with Fermi-Dirac tail, 300 K: {psi_fd:.4f} V")
print(f"Bending with Fermi-Dirac tail, 398 K: {psi_hot:.4f} V")
print(f"Fermi-Dirac n/N at z = 0: {n_fd[0] / DONORS:.2e}")
print(f"Fermi-Dirac n/N at z = W: {np.interp(width, z_fd, n_fd) / DONORS:.3f}")
print(f"Differential thickness, Fermi-Dirac: {thick_fd:.3f} nm of Si")
print(f"Quantum bending at 5 MV/cm: {psi_q:.3f} V")
print(f"Quantum bending at zero field: {psi_q_zero:.3f} V")
print(f"Quantum field-induced change: {psi_q - psi_q_zero:.3f} V")
print(f"Differential thickness, quantum: {thick_q:.2f} nm of Si")
print(f"Depletion bending at {ACTIVE_LOW * 1e21:.0e} cm^-3 active: "
      f"{depletion_bending(F_OX, ACTIVE_LOW):.3f} V")
print(f"Mean donor spacing N^(-1/3): {DONORS**(-1 / 3):.2f} nm")
print(f"Donors within W under a {PATCH:.0f} nm square: {patch_count:.1f}")
print(f"Their relative spread: {100 / np.sqrt(patch_count):.0f} %")
print(f"Hole density at gate surface: {holes:.0e} cm^-3")
print(f"Inputs for holes: gap {GAP} eV, Nv {N_VALENCE:.0e} cm^-3")
print(f"Tunnel inputs: barrier {BARRIER} eV, mass {M_OX} m_e")
print(f"Tunnel inputs: rate {ATTEMPTS:.0e} 1/s, speed {SPEED:.0e} cm/s")
print(f"WKB exponent of the oxide: {wkb:.1f}")
print(f"Tunnel current, order of magnitude: {current:.0e} A/cm2")
print(f"Injected electron density in gate: {injected:.0e} cm^-3")
print(f"Rough breakdown field: {F_BREAK * 10:.0f} MV/cm")
print(f"Oxide field / breakdown field: {F_OX / F_BREAK:.2f}")
print("PASS")
```

Running it gives:

```
Active donor density: 5.0e+19 cm^-3
Oxide field: 5.00 MV/cm
Relative permittivities SiO2, Si: 3.9, 11.7
Oxide thickness: 3.0 nm; temperature: 300 K
Gate charge per area: 1.727 uC/cm2
Silicon field at interface: 1.667 MV/cm
Depletion width W: 2.155 nm
Band bending, depletion approximation: 0.1796 V
Same, converted: 179.6 mV
Oxide voltage: 1.50 V
Oxide capacitance: 1.151 uF/cm2
Gate depletion capacitance: 4.807 uF/cm2
Series capacitance: 0.929 uF/cm2
Capacitance loss: 19.3 %
Added equivalent oxide: 0.718 nm
Thermal voltage kT/q: 0.02585 V
Bending with Boltzmann tail: 0.2054 V
Boltzmann bending at kT/10: 0.1822 V
Band density of states Nc: 2.738e+19 cm^-3
Bulk Fermi level above band edge: 0.0319 eV
Bulk eta_b = (E_F - E_c)/kT: 1.232
Bending with Fermi-Dirac tail, 300 K: 0.2135 V
Bending with Fermi-Dirac tail, 398 K: 0.2209 V
Fermi-Dirac n/N at z = 0: 4.86e-04
Fermi-Dirac n/N at z = W: 0.569
Differential thickness, Fermi-Dirac: 2.156 nm of Si
Quantum bending at 5 MV/cm: 0.203 V
Quantum bending at zero field: -0.092 V
Quantum field-induced change: 0.295 V
Differential thickness, quantum: 2.37 nm of Si
Depletion bending at 3e+19 cm^-3 active: 0.299 V
Mean donor spacing N^(-1/3): 2.71 nm
Donors within W under a 10 nm square: 10.8
Their relative spread: 30 %
Hole density at gate surface: 3e+03 cm^-3
Inputs for holes: gap 1.12 eV, Nv 2e+19 cm^-3
Tunnel inputs: barrier 3.1 eV, mass 0.42 m_e
Tunnel inputs: rate 1e+14 1/s, speed 1e+07 cm/s
WKB exponent of the oxide: 30.4
Tunnel current, order of magnitude: 1e-05 A/cm2
Injected electron density in gate: 7e+06 cm^-3
Rough breakdown field: 10 MV/cm
Oxide field / breakdown field: 0.50
PASS
```
